# Resonant Scattering Dip of a Plasmon Coupled to a Narrow Emitter: a program that tests the result

```python
"""Resonant scattering dip of a plasmon coupled to a narrow emitter.

Result under test: S/S0 = 1/(1+C)^2, with C = 4 g^2/(kappa gamma).
S, S0: power scattered by the plasmon with and without the emitter.
kappa, gamma: energy decay rates of plasmon and emitter (full widths).
g: coupling rate; w0: common resonance frequency; F: driving force.
x, y: mass-scaled plasmon and emitter coordinates, obeying
  x'' + kappa x' + w0^2 x + 2 g w0 y = F cos(w t)
  y'' + gamma y' + w0^2 y + 2 g w0 x = eta F cos(w t)
eta: emitter dipole strength relative to the plasmon (zero in the main result).
Energies hbar*rate are in meV; the time propagation uses units with w0 = 1.
"""
import numpy as np
from scipy.constants import hbar, e
from scipy.linalg import expm
from scipy.optimize import brentq

W0, KAPPA, GAMMA, G = 2000.0, 200.0, 2.0, 20.0
C = 4 * G**2 / (KAPPA * GAMMA)


def propagate(kappa, gamma, g, eta=0.0):
    """Start at rest, drive at w0 = 1 with F = 1, average one late period."""
    A = np.zeros((6, 6))   # state: x, x', y, y', cos t, sin t
    A[0, 1] = A[2, 3] = 1.0
    A[1, :] = [-1.0, -kappa, -2 * g, 0.0, 1.0, 0.0]
    A[3, :] = [-2 * g, 0.0, -1.0, -gamma, eta, 0.0]
    A[4, 5], A[5, 4] = -1.0, 1.0
    samples = 64
    late = np.linalg.matrix_power(expm(2 * np.pi * A), 20000)
    state = late @ np.array([0, 0, 0, 0, 1.0, 0])
    step = expm(2 * np.pi * A / samples)
    rows = []
    for _ in range(samples):
        rows.append(state)
        state = step @ state
    x, vx, y, vy, drive, _ = np.array(rows).T
    return {
        "scatter": np.mean((x + eta * y)**2),
        "input": np.mean(drive * vx + eta * drive * vy),
        "plasmon_loss": kappa * np.mean(vx**2),
        "emitter_loss": gamma * np.mean(vy**2),
        "back_force": 2 * np.mean(-2 * g * y * drive),
    }


def plasmon_amplitude(w, g, gamma=GAMMA, wp=W0, we=W0):
    """Steady complex x for F = 1 from the full second-order equations."""
    link = 2 * g * np.sqrt(wp * we)
    M = np.array([[wp**2 - w**2 - 1j * KAPPA * w, link],
                  [link, we**2 - w**2 - 1j * gamma * w]])
    return np.linalg.solve(M, np.array([1.0, 0.0]))[0]


def scattering_ratio(w, g, **kw):
    return abs(plasmon_amplitude(w, g, **kw) / plasmon_amplitude(w, 0.0, **kw))**2


# Dip, force cancellation and power budget from the time-domain motion
k1, y1 = KAPPA / W0, GAMMA / W0
bare = propagate(k1, y1, 0.0)
dip_table = []
for c_test in (0.25, 1.0, C, 36.0):
    run = propagate(k1, y1, np.sqrt(c_test * k1 * y1) / 2)
    ratio = run["scatter"] / bare["scatter"]
    dip_table.append((c_test, ratio))
    assert abs(ratio * (1 + c_test)**2 - 1) < 1e-6
    assert abs(run["back_force"] + c_test / (1 + c_test)) < 1e-6
    assert abs(run["input"] / bare["input"] * (1 + c_test) - 1) < 1e-6
    assert abs(run["emitter_loss"] / run["plasmon_loss"] / c_test - 1) < 1e-6
    total_loss = run["plasmon_loss"] + run["emitter_loss"]
    assert abs(total_loss / run["input"] - 1) < 1e-6
main = propagate(k1, y1, G / W0)

# Emitter that is itself driven and radiates. Damping of each oscillator by the
# other's radiated field is neglected; it can lower S/S0 by up to about
# 10 percent at eta = 0.02.
eta_ratios = {}
for eta in (0.002, 0.02):
    measured = propagate(k1, y1, G / W0, eta)["scatter"] / bare["scatter"]
    formula = ((1 + eta**2 * KAPPA / GAMMA)**2
               + (4 * G * eta / GAMMA)**2) / (1 + C)**2
    assert abs(measured / formula - 1) < 1e-6
    eta_ratios[eta] = measured


# Dip width: the broad-plasmon law must improve as gamma(1+C)/kappa shrinks
def dip_width(gamma):
    g = np.sqrt(C * KAPPA * gamma) / 2
    half = (1 + scattering_ratio(W0, g, gamma=gamma)) / 2
    reach = 5 * gamma * (1 + C)

    def offset(d):
        return scattering_ratio(W0 + d, g, gamma=gamma) - half
    return brentq(offset, 0, reach) - brentq(offset, -reach, 0)


width = dip_width(GAMMA)
width_law = GAMMA * (1 + C)
error_wide = abs(width / width_law - 1)
error_narrow = abs(dip_width(GAMMA / 10) / (width_law / 10) - 1)
assert error_wide < 2 * width_law / KAPPA
assert 7 < error_wide / error_narrow < 13

# Approximate line shape; neglected terms are of order gamma(1+C)/kappa
shape_error = 0.0
for d in np.linspace(-10, 10, 41):
    law = (d**2 + GAMMA**2 / 4) / (d**2 + width_law**2 / 4)
    shape_error = max(shape_error, abs(scattering_ratio(W0 + d, G) - law))
assert shape_error < 2 * width_law / KAPPA

# Two scattering maxima although the coupling is too weak to split the modes
# (mode frequencies and threshold in the near-resonance approximation)
detuning = np.linspace(-60, 60, 2401)
spectrum = np.array([(W0 + d)**4 * abs(plasmon_amplitude(W0 + d, G))**2
                     for d in detuning])
low, high = detuning < 0, detuning > 0
peak_low = detuning[low][np.argmax(spectrum[low])]
peak_high = detuning[high][np.argmax(spectrum[high])]
assert -59 < peak_low < -5 and 5 < peak_high < 59


def modes(g):
    return np.linalg.eigvals(np.array([[-0.5j * KAPPA, g], [g, -0.5j * GAMMA]]))


threshold = (KAPPA - GAMMA) / 4
assert np.ptp(modes(0.98 * threshold).real) < 1e-6
assert np.ptp(modes(1.02 * threshold).real) > 1
assert G < threshold
mode_widths = np.sort(-2 * modes(G).imag)

# Detuned plasmon, drive at the emitter; corrections are of order Delta/w0
DELTA = 100.0
detuned = scattering_ratio(W0, G, wp=W0 - DELTA, we=W0)
detuned_law = 1 / abs(1 + C / (1 - 2j * DELTA / KAPPA))**2
assert abs(detuned / detuned_law - 1) < 2 * DELTA / W0


# Quantum master equation with a genuine two-level emitter
def quantum_run(bare_number, g, levels=6):
    """Return plasmon number and excited-state population in steady state."""
    a = np.kron(np.diag(np.sqrt(np.arange(1, levels)), 1), np.eye(2))
    s = np.kron(np.eye(levels), np.array([[0, 1], [0, 0]]))
    force = KAPPA * np.sqrt(bare_number) / 2
    H = g * (a.T @ s + s.T @ a) + force * (a + a.T)
    n = 2 * levels
    one = np.eye(n)
    L = -1j * (np.kron(H, one) - np.kron(one, H.T))
    for rate, op in ((KAPPA, a), (GAMMA, s)):
        number = op.T @ op
        L = L + rate * (np.kron(op, op) - 0.5 * np.kron(number, one)
                        - 0.5 * np.kron(one, number.T))
    L[0, :] = one.reshape(-1)   # replace one redundant row by trace = 1
    rhs = np.zeros(n * n, complex)
    rhs[0] = 1
    rho = np.linalg.solve(L, rhs).reshape(n, n)
    return np.trace(a.T @ a @ rho).real, np.trace(s.T @ s @ rho).real


quantum = {}
for n0 in (1e-6, 1e-2):
    n_coupled, excited = quantum_run(n0, G)
    n_alone, _ = quantum_run(n0, 0.0)
    assert abs(n_alone / n0 - 1) < 1e-4
    quantum[n0] = (n_coupled / n_alone, excited)
# residual saturation at the weak drive sets this tolerance
assert abs(quantum[1e-6][0] * (1 + C)**2 - 1) < 3e-3
assert quantum[1e-2][0] > 2 * quantum[1e-6][0]

meV = 1e-3 * e
print(f"resonance energy hbar w0 = {W0:.0f} meV")
print(f"plasmon width hbar kappa = {KAPPA:.0f} meV")
print(f"emitter width hbar gamma = {GAMMA:.0f} meV")
print(f"coupling hbar g = {G:.0f} meV")
print(f"plasmon energy lifetime = {hbar / (KAPPA * meV) * 1e15:.2f} fs")
print(f"emitter energy lifetime = {hbar / (GAMMA * meV) * 1e15:.0f} fs")
print(f"cooperativity C = {C:.3f} (no unit)")
print(f"amplitude ratio |Y/X| = 2g/gamma = {2 * G / GAMMA:.1f} (no unit)")
print("scattering ratio S/S0 from time propagation (no unit):")
for c_test, ratio in dip_table:
    print(f"  C = {c_test:5.2f}: S/S0 = {ratio:.6f}")
print(f"emitter force / drive force = {main['back_force']:.4f} (no unit)")
print("powers relative to power drawn by bare plasmon (no unit):")
print(f"  drawn with emitter = {main['input'] / bare['input']:.4f}")
print(f"  lost by plasmon = {main['plasmon_loss'] / bare['input']:.4f}")
print(f"  lost by emitter = {main['emitter_loss'] / bare['input']:.4f}")
print(f"dip full width, full equations = {width:.3f} meV")
print(f"dip full width, gamma(1+C) = {width_law:.3f} meV")
print(f"width law relative error = {100 * error_wide:.2f} percent")
print(f"same error, gamma ten times smaller = {100 * error_narrow:.2f} percent")
print(f"largest line-shape error within 10 meV = {shape_error:.4f} (no unit)")
print(f"lower scattering maximum at w0 {peak_low:+.1f} meV")
print(f"upper scattering maximum near w0 {peak_high:+.1f} meV")
print(f"splitting threshold, near-resonance approximation = {threshold:.2f} meV")
print(f"narrow mode width = {mode_widths[0]:.2f} meV")
print(f"broad mode width = {mode_widths[1]:.2f} meV")
for eta, ratio in eta_ratios.items():
    print(f"S/S0 with emitter dipole eta = {eta:.3f}: {ratio:.5f} (no unit)")
print(f"emitter minus plasmon energy, detuned case = {DELTA:.0f} meV")
print(f"detuned S/S0, full equations = {detuned:.4f} (no unit)")
print(f"detuned S/S0, approximate formula = {detuned_law:.4f} (no unit)")
print("two-level emitter, n0 = plasmon number without emitter (no unit):")
for n0, (ratio, excited) in quantum.items():
    print(f"  n0 = {n0:.0e}: S/S0 = {ratio:.5f}, excited = {excited:.3e}")
print("finished without a failed check")
```

Printed output:

```
resonance energy hbar w0 = 2000 meV
plasmon width hbar kappa = 200 meV
emitter width hbar gamma = 2 meV
coupling hbar g = 20 meV
plasmon energy lifetime = 3.29 fs
emitter energy lifetime = 329 fs
cooperativity C = 4.000 (no unit)
amplitude ratio |Y/X| = 2g/gamma = 20.0 (no unit)
scattering ratio S/S0 from time propagation (no unit):
  C =  0.25: S/S0 = 0.640000
  C =  1.00: S/S0 = 0.250000
  C =  4.00: S/S0 = 0.040000
  C = 36.00: S/S0 = 0.000730
emitter force / drive force = -0.8000 (no unit)
powers relative to power drawn by bare plasmon (no unit):
  drawn with emitter = 0.2000
  lost by plasmon = 0.0400
  lost by emitter = 0.1600
dip full width, full equations = 9.583 meV
dip full width, gamma(1+C) = 10.000 meV
width law relative error = 4.17 percent
same error, gamma ten times smaller = 0.43 percent
largest line-shape error within 10 meV = 0.0579 (no unit)
lower scattering maximum at w0 -21.0 meV
upper scattering maximum near w0 +23.5 meV
splitting threshold, near-resonance approximation = 49.50 meV
narrow mode width = 10.44 meV
broad mode width = 191.56 meV
S/S0 with emitter dipole eta = 0.002: 0.04029 (no unit)
S/S0 with emitter dipole eta = 0.020: 0.06886 (no unit)
emitter minus plasmon energy, detuned case = 100 meV
detuned S/S0, full equations = 0.0813 (no unit)
detuned S/S0, approximate formula = 0.0769 (no unit)
two-level emitter, n0 = plasmon number without emitter (no unit):
  n0 = 1e-06: S/S0 = 0.04003, excited = 1.600e-05
  n0 = 1e-02: S/S0 = 0.26599, excited = 1.224e-01
finished without a failed check
```
